# Two coupled thermal blocks: common and differential relaxation times: a program that tests the result

```python
"""
Result under test: two identical thermal blocks, each with heat capacity C and
resistance R to ambient, joined by a resistance Rc, relax with
    common temperature (T1+T2)/2 : tau_c = R*C
    difference T1-T2             : tau_d = C/(1/R + 2/Rc)
T1, T2 are temperature rises above ambient (K). C in J/K, R and Rc in K/W.
The formulas are compared with direct integration of the heat flows and with
diagonalization of resistor networks. Neglected effects are then sized.
"""
import numpy as np
from scipy.constants import Stefan_Boltzmann
from scipy.integrate import solve_ivp, simpson
from scipy.linalg import eigh
from scipy.optimize import brentq, minimize_scalar


def heating_rates(t, T, C1, C2, R, Rc):
    """Temperature rates from the heat flow through each resistor."""
    link_flow = (T[0] - T[1]) / Rc
    return [(-T[0] / R - link_flow) / C1, (-T[1] / R + link_flow) / C2]


def simulate(start, C1, C2, R, Rc, t_end):
    run = solve_ivp(heating_rates, (0, t_end), start, method="DOP853",
                    args=(C1, C2, R, Rc), rtol=1e-11, atol=1e-12,
                    dense_output=True)
    assert run.success
    return run.sol


def relaxation_times(capacities, ambient_conductances, links):
    """All relaxation times of a network, slowest first."""
    K = np.diag(np.array(ambient_conductances, dtype=float))
    for i, j, resistance in links:
        g = 1 / resistance
        K[i, i] += g
        K[j, j] += g
        K[i, j] -= g
        K[j, i] -= g
    return 1 / eigh(K, np.diag(capacities), eigvals_only=True)


def mode_times(C, R, Rc):
    return R * C, C / (1 / R + 2 / Rc)


C, R, Rc, T0 = 0.5, 4.0, 2.0, 20.0
tau_c, tau_d = mode_times(C, R, Rc)
assert abs(tau_c - 2.0) < 1e-12 and abs(tau_d - 0.4) < 1e-12

# Decay of both combinations, for the example and two unrelated networks
for c, r, rc in [(C, R, Rc), (1.3, 3.0, 0.7), (0.2, 9.0, 15.0)]:
    path = simulate([T0, 3.0], c, c, r, rc, 3.0)
    times = np.array([0.1, 0.4, 0.7, 1.0])
    T1, T2 = path(times)
    for signal, tau in zip(((T1 + T2) / 2, T1 - T2), mode_times(c, r, rc)):
        measured = np.diff(times) / -np.diff(np.log(signal))
        assert np.allclose(measured, tau, rtol=1e-6)
        if (c, r, rc) == (C, R, Rc):
            if tau == tau_c:
                measured_c = measured.mean()
            else:
                measured_d = measured.mean()

network = relaxation_times([C, C], [1 / R, 1 / R], [(0, 1, Rc)])
assert np.allclose(network, [tau_c, tau_d], rtol=1e-10)
# The common time must not depend on the coupling resistance
for other_link in (0.1, 1.0, 50.0):
    slow = relaxation_times([C, C], [1 / R] * 2, [(0, 1, other_link)])[0]
    assert abs(slow - tau_c) < 1e-8

# Worked example: only block 1 is warm at the start
path = simulate([T0, 0.0], C, C, R, Rc, 40.0)
grid = np.linspace(0, 40, 40001)
T1, T2 = path(grid)
slow_part, fast_part = np.exp(-grid / tau_c), np.exp(-grid / tau_d)
assert np.allclose(T1, T0 / 2 * (slow_part + fast_part), atol=1e-6)
assert np.allclose(T2, T0 / 2 * (slow_part - fast_part), atol=1e-6)

peak = minimize_scalar(lambda t: -path(t)[1], bounds=(0.1, 3),
                       method="bounded", options={"xatol": 1e-8})
t_peak = np.log(tau_c / tau_d) / (1 / tau_d - 1 / tau_c)
assert abs(peak.x - t_peak) < 1e-4   # a flat maximum limits the search


def local_decay_time(t):
    T = path(t)
    return -T[0] / heating_rates(t, T, C, C, R, Rc)[0]


local_start, local_late = local_decay_time(0.0), local_decay_time(4.0)
assert abs(local_start - 2 / (1 / tau_c + 1 / tau_d)) < 1e-6
assert abs(local_late / tau_c - 1) < 0.01

E1, E2 = simpson(T1 / R, x=grid), simpson(T2 / R, x=grid)
assert abs(E1 - T0 * (tau_c + tau_d) / (2 * R)) < 1e-5
assert abs(E2 - T0 * (tau_c - tau_d) / (2 * R)) < 1e-5
assert abs(E1 + E2 - C * T0) < 1e-5

# Neglected effect: gradients inside cubic metal blocks, for ambient loss
# spread evenly through each block and a link that covers a full face.
# Loss through a single face would change the common time as well.
heat_density, conductivity = 3.4, 400.0        # J/(cm3 K), W/(m K)
edge = (C / heat_density * 1e-6) ** (1 / 3)    # m
R_int = 1 / (conductivity * edge)              # face to face, K/W
n = 60
links = [(i, i + 1, R_int / n) for i in range(2 * n - 1) if i != n - 1]
links.append((n - 1, n, Rc + R_int / n))
inside = relaxation_times([C / n] * (2 * n), [1 / (R * n)] * (2 * n), links)
b = brentq(lambda x: x * np.tan(x) - 2 * R_int / Rc, 1e-6, np.pi / 2 - 1e-6)
inside_formula = 1 / (1 / (R * C) + b**2 / (R_int * C))
assert abs(inside[1] / inside_formula - 1) < 1e-3   # finite cell size
assert abs(inside[0] - tau_c) < 1e-6

# Neglected effect: heat stored along the link
C_link, m = 0.05, 40
links = [(0, 1, Rc / m / 2), (m, m + 1, Rc / m / 2)]
links += [(i, i + 1, Rc / m) for i in range(1, m)]
stored = relaxation_times([C] + [C_link / m] * m + [C],
                          [1 / R] + [0] * m + [1 / R], links)
# First-order estimates: flat and linear temperature profiles in the link
assert abs(stored[0] / (R * (C + C_link / 2)) - 1) < 0.01
assert abs(stored[1] / ((C + C_link / 6) / (1 / R + 2 / Rc)) - 1) < 0.01

# Neglected effect: unequal heat capacities mix the two modes
C_big, C_small = 1.1 * C, 0.9 * C
unequal = relaxation_times([C_big, C_small], [1 / R] * 2, [(0, 1, Rc)])
short_grid = np.linspace(0, 5, 5001)
mixed = simulate([T0, T0], C_big, C_small, R, Rc, 5.0)(short_grid)
max_difference = np.max(np.abs(mixed[0] - mixed[1]))
assert max_difference > 0.1

# Neglected effect: radiation from all six faces, taken as black, with the
# conductance held at its value for a rise of T0 (it falls on cooling)
T_ambient = 300.0
G_rad = (Stefan_Boltzmann * 6 * edge**2
         * ((T_ambient + T0)**4 - T_ambient**4) / T0)
radiating = relaxation_times([C, C], [1 / R + G_rad] * 2, [(0, 1, Rc)])
assert G_rad * R < 0.01


def show_pair(label, pair):
    print(f"{label}: common {pair[0]:.3f} s, difference {pair[1]:.3f} s")
    print(f"  change: {100 * (pair[0] / tau_c - 1):+.1f} %, "
          f"{100 * (pair[1] / tau_d - 1):+.1f} %")


print(f"heat capacity of each block C = {C} J/K")
print(f"resistance to ambient R = {R} K/W")
print(f"coupling resistance Rc = {Rc} K/W")
print(f"conductance for the common mode = {1 / R:.2f} W/K")
print(f"conductance for the difference = {1 / R + 2 / Rc:.2f} W/K")
print(f"common time, formula = {tau_c:.4f} s")
print(f"common time, simulated = {measured_c:.4f} s")
print(f"difference time, formula = {tau_d:.4f} s")
print(f"difference time, simulated = {measured_d:.4f} s")
print(f"start: block 1 at {T0} K, block 2 at 0 K above ambient")
for t in (0.0, 0.4, 1.0, 2.0, 4.0):
    a, z = path(t)
    print(f"t = {t:.1f} s: T1 = {a:.3f} K, T2 = {z:.3f} K")
print(f"block 2 peaks at t = {t_peak:.3f} s")
print(f"peak rise of block 2 = {-peak.fun:.3f} K")
print(f"local decay time of block 1 at 0 s = {local_start:.3f} s")
print(f"local decay time of block 1 at 4 s = {local_late:.3f} s")
print(f"heat stored at the start = {C * T0:.3f} J")
print(f"heat to ambient from block 1 = {E1:.3f} J")
print(f"heat to ambient from block 2 = {E2:.3f} J")
print("neglected effects (rough material values)")
print(f"heat capacity per volume = {heat_density} J/(cm3 K)")
print(f"thermal conductivity = {conductivity:.0f} W/(m K)")
print(f"cube edge = {edge * 1e3:.2f} mm")
print(f"face-to-face resistance of a block = {R_int:.3f} K/W")
print(f"root b of b tan b = 2 R_int/Rc: {b:.4f} (no unit)")
show_pair("gradients in blocks, loss spread evenly", inside)
print(f"heat capacity of link = {C_link} J/K")
show_pair("heat stored in link", stored)
print(f"unequal capacities = {C_big:.2f} and {C_small:.2f} J/K")
show_pair("unequal capacities", unequal)
print(f"largest difference from equal {T0} K start = "
      f"{max_difference:.2f} K")
print(f"ambient temperature for radiation = {T_ambient:.0f} K")
print(f"black radiation conductance = {G_rad:.5f} W/K")
show_pair("black radiation, conductance held at start value", radiating)
print("done: every assertion held")
```

Printed output:

```
heat capacity of each block C = 0.5 J/K
resistance to ambient R = 4.0 K/W
coupling resistance Rc = 2.0 K/W
conductance for the common mode = 0.25 W/K
conductance for the difference = 1.25 W/K
common time, formula = 2.0000 s
common time, simulated = 2.0000 s
difference time, formula = 0.4000 s
difference time, simulated = 0.4000 s
start: block 1 at 20.0 K, block 2 at 0 K above ambient
t = 0.0 s: T1 = 20.000 K, T2 = 0.000 K
t = 0.4 s: T1 = 11.866 K, T2 = 4.509 K
t = 1.0 s: T1 = 6.886 K, T2 = 5.244 K
t = 2.0 s: T1 = 3.746 K, T2 = 3.611 K
t = 4.0 s: T1 = 1.354 K, T2 = 1.353 K
block 2 peaks at t = 0.805 s
peak rise of block 2 = 5.350 K
local decay time of block 1 at 0 s = 0.667 s
local decay time of block 1 at 4 s = 1.997 s
heat stored at the start = 10.000 J
heat to ambient from block 1 = 6.000 J
heat to ambient from block 2 = 4.000 J
neglected effects (rough material values)
heat capacity per volume = 3.4 J/(cm3 K)
thermal conductivity = 400 W/(m K)
cube edge = 5.28 mm
face-to-face resistance of a block = 0.474 K/W
root b of b tan b = 2 R_int/Rc: 0.6383 (no unit)
gradients in blocks, loss spread evenly: common 2.000 s, difference 0.450 s
  change: -0.0 %, +12.6 %
heat capacity of link = 0.05 J/K
heat stored in link: common 2.100 s, difference 0.407 s
  change: +5.0 %, +1.7 %
unequal capacities = 0.55 and 0.45 J/K
unequal capacities: common 2.005 s, difference 0.395 s
  change: +0.2 %, -1.2 %
largest difference from equal 20.0 K start = 0.54 K
ambient temperature for radiation = 300 K
black radiation conductance = 0.00113 W/K
black radiation, conductance held at start value: common 1.991 s, difference 0.400 s
  change: -0.5 %, -0.1 %
done: every assertion held
```
